# Arrhenius parameters from a unimolecular Eyring rate, with a silane stability window: a program that tests the result

```python
"""
Result under test: a unimolecular Eyring rate
    k(T) = (kB T/h) exp(S/R) exp(-H/(R T)),  H and S constant,
has at temperature T0 the Arrhenius tangent k = A exp(-Ea/(R T)) with
    Ea = H + R T0   and   A = e (kB T0/h) exp(S/R).
H: activation enthalpy (J/mol), S: activation entropy (J/mol/K),
R: gas constant, kB: Boltzmann constant, h: Planck constant.
Example: SiH4 -> SiH2 + H2 dilute in N2, with rough typical parameters.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R, kB, h = const.R, const.k, const.h
H, S, T0 = 235e3, 30.0, 850.0


def ln_eyring(T, enthalpy=H, entropy=S):
    return math.log(kB * T / h) + entropy / R - enthalpy / (R * T)


def slope_energy(ln_rate, T):
    """Arrhenius energy from its definition, -R d ln k / d(1/T)."""
    x = 1 / T
    dx = 1e-4 * x
    return -R * (ln_rate(1 / (x + dx)) - ln_rate(1 / (x - dx))) / (2 * dx)


# Arrhenius pair: derived formulas against numerical slope and intercept
Ea = H + R * T0
A = math.e * kB * T0 / h * math.exp(S / R)
Ea_numeric = slope_energy(ln_eyring, T0)
lnA_numeric = ln_eyring(T0) + Ea_numeric / (R * T0)
assert abs(Ea_numeric - Ea) < 0.1
assert abs(lnA_numeric - math.log(A)) < 1e-5


def ln_arrhenius(T, energy=Ea, prefactor=A):
    return math.log(prefactor) - energy / (R * T)


def tangent_gap(T):
    return math.log(T / T0) - 1 + T0 / T


for T in (500.0, 700.0, 850.0, 1000.0, 1300.0):
    gap = ln_eyring(T) - ln_arrhenius(T)
    assert abs(gap - tangent_gap(T)) < 1e-10 and gap > -1e-10
    # dropping both corrections leaves the rate ratio T0/T
    ratio = math.exp(ln_arrhenius(T, H, A / math.e) - ln_eyring(T))
    assert abs(ratio - T0 / T) < 1e-9
T_near = 1.02 * T0
near_gap = ln_eyring(T_near) - ln_arrhenius(T_near)
assert abs(near_gap / (0.5 * 0.02**2) - 1) < 0.05

# Two measured rates give a chord
T1, T2 = 800.0, 900.0
Ea_chord = R * (ln_eyring(T2) - ln_eyring(T1)) / (1 / T1 - 1 / T2)
T_eff = T1 * T2 * math.log(T2 / T1) / (T2 - T1)
assert abs(Ea_chord - (H + R * T_eff)) < 1e-3

# Constant activation heat capacity, with H(T) and S(T) by quadrature
C = 12.0


def H_of_T(T):
    return H + quad(lambda u: C, T0, T)[0]


def S_of_T(T):
    return S + quad(lambda u: C / u, T0, T)[0]


def ln_k_heat_capacity(T):
    return ln_eyring(T, H_of_T(T), S_of_T(T))


T_test = 650.0
Ea_C = slope_energy(ln_k_heat_capacity, T_test)
assert abs(Ea_C - (H_of_T(T_test) + R * T_test)) < 0.5
lnA_C = ln_k_heat_capacity(T_test) + Ea_C / (R * T_test)
lnA_C_formula = 1 + math.log(kB * T_test / h) + S_of_T(T_test) / R
assert abs(lnA_C - lnA_C_formula) < 1e-4
gap_C = ln_k_heat_capacity(T_test) - ln_arrhenius(T_test)
assert abs(gap_C - (1 + C / R) * tangent_gap(T_test)) < 1e-8

# Stability window, if all molecules stay equally long and SiH2 is
# removed irreversibly, faster than it recombines with H2
loss_low, time_low = 0.01, 3600.0
loss_high, time_high = 0.99, 1.0
k_low = -math.log(1 - loss_low) / time_low
k_high = -math.log(1 - loss_high) / time_high


def edge(ln_rate, target):
    return brentq(lambda T: ln_rate(T) - math.log(target), 450, 1400)


T_low, T_high = edge(ln_eyring, k_low), edge(ln_eyring, k_high)
for T, time, loss in ((T_low, time_low, loss_low),
                      (T_high, time_high, loss_high)):
    rate = math.exp(ln_eyring(T))
    sol = solve_ivp(lambda t, n: -rate * n, (0, time), [1.0],
                    rtol=1e-9, atol=1e-12)
    assert abs(1 - sol.y[0, -1] - loss) < 1e-6
T_low_tan = edge(ln_arrhenius, k_low)
T_high_tan = edge(ln_arrhenius, k_high)
shift_estimate = R * T_low**2 * tangent_gap(T_low) / Ea
assert abs(T_low_tan - T_low - shift_estimate) < 0.05


def edges_for_pair(energy, prefactor):
    def law(T):
        return ln_arrhenius(T, energy, prefactor)
    return edge(law, k_low), edge(law, k_high)


no_e = edges_for_pair(Ea, A / math.e)
no_RT = edges_for_pair(H, A)
neither = edges_for_pair(H, A / math.e)

# Pressure falloff, a rough model: the fractions depend strongly on how
# many rotations are active (here all three) and also on the form of k(E);
# a constant efficiency describes weak colliders only roughly.
# Density of states of silane, energies in 1/cm
grain = 10.0
modes = [2200] * 4 + [950] * 5          # rough silane wavenumbers
E = (np.arange(6000) + 0.5) * grain
rho = np.sqrt(E / grain)                # classical rotor, up to a constant
for wavenumber in modes:
    step = int(round(wavenumber / grain))
    for i in range(step, len(rho)):
        rho[i] += rho[i - step]


def kT_wavenumber(T):
    return kB * T / (h * const.c * 100)


kT = kT_wavenumber(T0)
Q_sum = np.sum(rho * np.exp(-E / kT))
Q_exact = math.gamma(1.5) * (kT / grain)**1.5
for wavenumber in modes:
    Q_exact /= 1 - math.exp(-wavenumber / kT)
assert abs(Q_sum / Q_exact - 1) < 2e-3

threshold = int(round(Ea / (const.N_A * h * const.c * 100) / grain))
k_E = np.zeros_like(rho)
k_E[threshold:] = A * rho[:-threshold] / rho[threshold:]
k_thermal = np.sum(k_E * rho * np.exp(-E / kT)) / Q_sum
# 2 % allows for rounding the threshold to a whole energy grain
assert abs(k_thermal / math.exp(ln_arrhenius(T0)) - 1) < 0.02

diameter = 0.4e-9                       # rough collision diameter, m
m_silane, m_N2 = 32.12, 28.01           # g/mol
reduced_mass = m_silane * m_N2 / (m_silane + m_N2) * 1e-3 / const.N_A


def collision_rate(T, torr):
    density = torr * const.torr / (kB * T)
    speed = math.sqrt(8 * kB * T / (math.pi * reduced_mass))
    return math.pi * diameter**2 * speed * density


def falloff(T, torr, efficiency=1.0):
    omega = efficiency * collision_rate(T, torr)
    weight = k_E * rho * np.exp(-E / kT_wavenumber(T))
    return float(np.sum(weight * omega / (k_E + omega)) / np.sum(weight))


assert abs(falloff(T0, 1e-5) / falloff(T0, 1e-6) - 10) < 0.05
assert 0 < falloff(T0, 1) < falloff(T0, 760) < 1


def ln_k_pressure(efficiency):
    return lambda T: ln_eyring(T) + math.log(falloff(T, 760, efficiency))


strong, weak = ln_k_pressure(1.0), ln_k_pressure(0.2)
Ea_strong, Ea_weak = slope_energy(strong, T0), slope_energy(weak, T0)
assert Ea_weak < Ea_strong < Ea

# Tunnelling, Wigner factor with a rough barrier wavenumber, if the
# potential falls far below the barrier top on both sides; with a low
# reverse barrier the effect is smaller
barrier_wavenumber = 1000.0


def wigner(T):
    return 1 + (barrier_wavenumber / kT_wavenumber(T))**2 / 24


tunnel_shift = slope_energy(lambda T: math.log(wigner(T)), T0)
T_high_double = edge(ln_eyring, k_high / 2)

print(f"Activation enthalpy (rough input): {H/1e3:.0f} kJ/mol")
print(f"Activation entropy (rough input): {S:.0f} J/mol/K")
print(f"Tangent temperature T0: {T0:.0f} K")
print(f"kB T0/h: {kB*T0/h:.4e} 1/s")
print(f"exp(S/R): {math.exp(S/R):.2f}")
print(f"R T0: {R*T0/1e3:.3f} kJ/mol")
print(f"Ea, formula: {Ea/1e3:.3f} kJ/mol")
print(f"Ea, numerical slope: {Ea_numeric/1e3:.3f} kJ/mol")
print(f"Ea per molecule: {Ea/const.N_A/const.e:.3f} eV")
print(f"A, formula: {A:.3e} 1/s")
print(f"A, numerical intercept: {math.exp(lnA_numeric):.3e} 1/s")
print(f"log10(A in 1/s): {math.log10(A):.2f}")
print(f"k(T0), Eyring: {math.exp(ln_eyring(T0)):.4f} 1/s")
print(f"k(T0), Arrhenius: {math.exp(ln_arrhenius(T0)):.4f} 1/s")
print(f"Chord temperatures: {T1:.0f} and {T2:.0f} K")
print(f"Chord Ea: {Ea_chord/1e3:.3f} kJ/mol; T_eff: {T_eff:.1f} K")
print(f"Lower edge: loss {loss_low:.0%} in {time_low:.0f} s")
print(f"  rate needed: {k_low:.3e} 1/s")
print(f"Upper edge: loss {loss_high:.0%} in {time_high:.0f} s")
print(f"  rate needed: {k_high:.3f} 1/s")
print(f"Edges, Eyring: {T_low:.1f} and {T_high:.1f} K")
print(f"Edges, tangent: {T_low_tan:.1f} and {T_high_tan:.1f} K")
print(f"Edges, e forgotten: {no_e[0]:.1f} and {no_e[1]:.1f} K")
print(f"Edges, RT forgotten: {no_RT[0]:.1f} and {no_RT[1]:.1f} K")
print(f"Edges, both forgotten: {neither[0]:.1f} and {neither[1]:.1f} K")
print(f"ln(k/k_Arr) at lower edge: {tangent_gap(T_low):.4f}")
print(f"Estimated lower-edge shift of tangent: {shift_estimate:.2f} K")
print(f"Local Ea at lower edge: {(H+R*T_low)/1e3:.2f} kJ/mol")
print(f"Local Ea at upper edge: {(H+R*T_high)/1e3:.2f} kJ/mol")
print("Rough silane wavenumbers: "
      f"{modes[0]} (x{modes.count(modes[0])}), "
      f"{modes[-1]} (x{modes.count(modes[-1])}) 1/cm")
print(f"Rough collision diameter: {diameter*1e9:.1f} nm")
print(f"Collision rate, 760 Torr, T0: {collision_rate(T0,760):.2e} 1/s")
print(f"k/k_inf, T0, 760 Torr, strong: {falloff(T0,760):.3f}")
print(f"k/k_inf, T0, 760 Torr, eff. 0.2: {falloff(T0,760,0.2):.3f}")
print(f"k/k_inf, T0, 1 Torr, strong: {falloff(T0,1):.4f}")
print(f"Apparent Ea, 760 Torr, strong: {Ea_strong/1e3:.1f} kJ/mol")
print(f"Apparent Ea, 760 Torr, eff. 0.2: {Ea_weak/1e3:.1f} kJ/mol")
print(f"Edges, 760 Torr, strong: {edge(strong,k_low):.1f} and "
      f"{edge(strong,k_high):.1f} K")
print(f"Edges, 760 Torr, eff. 0.2: {edge(weak,k_low):.1f} and "
      f"{edge(weak,k_high):.1f} K")
print(f"Rough barrier wavenumber: {barrier_wavenumber:.0f} 1/cm")
print(f"Wigner factor at T0: {wigner(T0):.3f}")
print(f"Tunnelling shift of Ea at T0: {tunnel_shift/1e3:.2f} kJ/mol")
print("Heat capacity +R: added ln k at lower edge: "
      f"{tangent_gap(T_low):.4f}")
print(f"Upper-edge shift if rate doubles: {T_high_double-T_high:.1f} K")
print("tests ok")
```

Printed output:

```
Activation enthalpy (rough input): 235 kJ/mol
Activation entropy (rough input): 30 J/mol/K
Tangent temperature T0: 850 K
kB T0/h: 1.7711e+13 1/s
exp(S/R): 36.90
R T0: 7.067 kJ/mol
Ea, formula: 242.067 kJ/mol
Ea, numerical slope: 242.067 kJ/mol
Ea per molecule: 2.509 eV
A, formula: 1.776e+15 1/s
A, numerical intercept: 1.776e+15 1/s
log10(A in 1/s): 15.25
k(T0), Eyring: 2.3670 1/s
k(T0), Arrhenius: 2.3670 1/s
Chord temperatures: 800 and 900 K
Chord Ea: 242.051 kJ/mol; T_eff: 848.0 K
Lower edge: loss 1% in 3600 s
  rate needed: 2.792e-06 1/s
Upper edge: loss 99% in 1 s
  rate needed: 4.605 1/s
Edges, Eyring: 607.0 and 866.8 K
Edges, tangent: 607.8 and 866.8 K
Edges, e forgotten: 620.7 and 893.4 K
Edges, RT forgotten: 590.0 and 841.5 K
Edges, both forgotten: 602.6 and 867.4 K
ln(k/k_Arr) at lower edge: 0.0636
Estimated lower-edge shift of tangent: 0.81 K
Local Ea at lower edge: 240.05 kJ/mol
Local Ea at upper edge: 242.21 kJ/mol
Rough silane wavenumbers: 2200 (x4), 950 (x5) 1/cm
Rough collision diameter: 0.4 nm
Collision rate, 760 Torr, T0: 4.76e+09 1/s
k/k_inf, T0, 760 Torr, strong: 0.454
k/k_inf, T0, 760 Torr, eff. 0.2: 0.215
k/k_inf, T0, 1 Torr, strong: 0.0029
Apparent Ea, 760 Torr, strong: 229.9 kJ/mol
Apparent Ea, 760 Torr, eff. 0.2: 225.1 kJ/mol
Edges, 760 Torr, strong: 611.7 and 889.9 K
Edges, 760 Torr, eff. 0.2: 618.9 and 913.5 K
Rough barrier wavenumber: 1000 1/cm
Wigner factor at T0: 1.119
Tunnelling shift of Ea at T0: -1.51 kJ/mol
Heat capacity +R: added ln k at lower edge: 0.0636
Upper-edge shift if rate doubles: -17.5 K
tests ok
```
